# Why a 3.1 eV Gap Does Not Guarantee Two 1 eV Barriers

A transistor gate controls the silicon below it through an insulating film. A film of high permittivity can be made thick and still give a large capacitance, which is why strontium titanate, SrTiO$_3$, looks attractive. With a rough thin-film relative permittivity of 100, a 10 nm film has the capacitance per area of only 0.39 nm of silicon dioxide. The film must also block electrons in the silicon conduction band and holes in the valence band. A common design target is a barrier of at least 1 eV for each. Is the band gap enough to tell whether a material meets it?

## The belief and its appeal

The belief runs as follows. Silicon has a gap of 1.12 eV. Add 1 eV above it for electrons and 1 eV below it for holes, and the total is 3.12 eV. An insulator with a larger gap should therefore provide both barriers. SrTiO$_3$, with a gap of about 3.3 eV, would pass.

The addition is correct, and it does reject materials: a gap below 3.12 eV cannot supply both barriers. The error lies in reading the rule backwards. It takes for granted that the insulator's gap sits around silicon's gap with the spare energy suitably shared.

## What the gap fixes

Let $E_c$ and $E_v$ be the conduction and valence band edges at the interface, with subscript s for silicon and ox for the insulator. Define the barriers so that positive values block carriers:

$$\phi_e=E_{c,\rm ox}-E_{c,\rm s},\qquad \phi_h=E_{v,\rm s}-E_{v,\rm ox}.$$

Each valence edge lies one gap below its conduction edge, so $E_{v,\rm s}=E_{c,\rm s}-G_{\rm s}$ and $E_{v,\rm ox}=E_{c,\rm ox}-G$. Then

$$\phi_h=(E_{c,\rm s}-G_{\rm s})-(E_{c,\rm ox}-G)=G-G_{\rm s}-\phi_e,$$

$$\phi_e+\phi_h=G-G_{\rm s}.$$

The gap fixes the sum of the barriers and says nothing about how it is divided. The smaller barrier cannot exceed the average, $(G-G_{\rm s})/2$. To have both $\phi_e\ge 1$ eV and $\phi_h\ge 1$ eV, the electron barrier must satisfy

$$1\ \text{eV}\le\phi_e\le G-G_{\rm s}-1\ \text{eV}.$$

For SrTiO$_3$ the sum is $3.30-1.12=2.18$ eV. Perfect sharing would give 1.09 eV to each carrier, and the permitted range of $\phi_e$ is only 0.18 eV wide. A wider gap widens this range, but does not place the material inside it. If $\phi_e=0$, every further electronvolt of gap goes to the hole barrier.

## What fixes the division

The electron affinity $\chi$ is the energy from the conduction edge up to the vacuum level. If the two vacuum levels line up, $E_c=-\chi$ on each side, and

$$\phi_e=\chi_{\rm s}-\chi_{\rm ox}.$$

With rough affinities of 4.05 eV for silicon and 3.9 eV for SrTiO$_3$, the electron barrier is 0.15 eV. The gap has not entered.

Real interfaces also carry a dipole, because charge moves between the two materials. A linear model estimates it. Each material has a charge neutrality level $E_N$: interface states filled up to that level leave the surface neutral. Write $g=E_c-E_N$ for its depth below the conduction edge. Before charge moves, $E_N=-\chi-g$, so the mismatch of the two levels is

$$\Delta_0=E_{N,\rm ox}-E_{N,\rm s}=(\chi_{\rm s}-\chi_{\rm ox})-(g_{\rm ox}-g_{\rm s}).$$

If $\Delta_0>0$, electrons pass from the insulator to silicon. Let $N_{\rm s}$ and $N_{\rm ox}$ be the densities of interface states per area and energy on the two sides, and let $\Delta$ be the mismatch that remains at the end. The final Fermi level is shared and lies between the two neutrality levels. If $n$ electrons move per area, it lies $n/N_{\rm ox}$ below the insulator's level and $n/N_{\rm s}$ above silicon's, so $\Delta=n/N_{\rm ox}+n/N_{\rm s}$. With the combined density $N=N_{\rm s}N_{\rm ox}/(N_{\rm s}+N_{\rm ox})$, the number of electrons moved per area is $n=N\Delta$. They leave sheets of charge $\pm eN\Delta$ a distance $\delta$ apart, with field $eN\Delta/\varepsilon$ between them. The insulator is the positive side, so its electron energies fall by $e^2N\delta\Delta/\varepsilon$. Therefore

$$\Delta=\Delta_0-\frac{e^2N\delta}{\varepsilon}\Delta
\quad\Rightarrow\quad
\Delta=S\Delta_0,\qquad S=\frac{1}{1+e^2N\delta/\varepsilon}.$$

The insulator's levels have dropped by $\Delta_0-\Delta=(1-S)\Delta_0$. Subtract this from the barrier found with aligned vacuum levels and insert $\Delta_0$:

$$\phi_e=(\chi_{\rm s}-\chi_{\rm ox})-(1-S)\Delta_0
=S(\chi_{\rm s}-\chi_{\rm ox})+(1-S)(g_{\rm ox}-g_{\rm s}).$$

The limits are clear. With few interface states, $S\to1$ and the affinities decide. With very many, $S\to0$ and the neutrality levels line up. In between, the barrier is a weighted mean of the two limits.

## The number for strontium titanate

Take neutrality levels 0.20 eV above the valence edge in silicon and 2.6 eV above it in SrTiO$_3$, both rough values. Then $g_{\rm s}=1.12-0.20=0.92$ eV and $g_{\rm ox}=3.3-2.6=0.7$ eV, so the limit $S=0$ gives $-0.22$ eV. Round interface parameters, $N=10^{14}$ cm$^{-2}$ eV$^{-1}$ (for instance, twice that density on each side), $\delta=0.25$ nm and relative permittivity 2, give $S=0.307$. Hence

$$\phi_e=0.307(0.15)+0.693(-0.22)\approx-0.11\ \text{eV},$$

$$\phi_h=2.18+0.11\approx2.29\ \text{eV}.$$

The holes receive more than the whole sum, and the electrons meet a small downward step. Within this model no choice of $S$ helps, because both limits are far below 1 eV. Uncertain inputs do not help either. Shifting the SrTiO$_3$ affinity and neutrality level by up to 0.3 eV each, shifting silicon's neutrality level by up to 0.2 eV, and letting $S$ run from 0 to 1 gives barriers between $-0.72$ and 0.45 eV.

Hafnium dioxide shows the other outcome. With rough values of 5.8 eV for the gap, 2.5 eV for the affinity and 3.7 eV for the neutrality level, and the same interface parameters, the barriers are 1.29 eV for electrons and 3.39 eV for holes. With these inputs it succeeds because its conduction edge is high enough, a fact that its gap alone would not establish. The pass is less secure than the failure of SrTiO$_3$: the same shifts of the inputs, with any $S$ from 0 to 1, put the electron barrier of HfO$_2$ between 0.68 and 1.85 eV.

## What a missing barrier costs

To see the effect on leakage, count the electrons that reach the interface with enough energy to cross. Put the silicon Fermi level at the conduction edge and take that as zero energy. For a parabolic band of mass $m$, with two spin states,

$$J=e\int\frac{2\,d^3k}{(2\pi)^3}\,v_z f.$$

Here $v_z\,dk_z=dE_z/\hbar$, and the transverse area element is $2\pi k_\perp dk_\perp=(2\pi m/\hbar^2)\,dE_\perp$. Thus

$$J=\frac{em}{2\pi^2\hbar^3}\int_\phi^\infty dE_z\int_0^\infty\frac{dE_\perp}{1+e^{(E_z+E_\perp)/kT}}.$$

The inner integral is $kT\ln(1+e^{-E_z/kT})$. Expanding the logarithm in powers of $e^{-E_z/kT}$ and integrating term by term gives

$$J=AT^2\sum_{n=1}^{\infty}\frac{(-1)^{n+1}}{n^2}e^{-n\phi/kT},\qquad A=\frac{emk^2}{2\pi^2\hbar^3}.$$

For $\phi\gg kT$ the first term suffices, $J\approx AT^2e^{-\phi/kT}$. For $\phi=0$ the sum is $\pi^2/12$. A downward step also has $\phi=0$ here, since silicon offers no conduction electrons below its own band edge.

With the free-electron mass, $A=120$ A cm$^{-2}$ K$^{-2}$. At 300 K the supply is $8.9\times10^6$ A/cm$^2$ without a barrier and $1.7\times10^{-10}$ A/cm$^2$ with a 1 eV barrier.

These figures ignore quantum reflection and tunnelling. Include both through the transmission of a 10 nm film with a 0.2 V drop, computed with an electron mass of $0.3m_0$ in the film and on both sides of it. The supply keeps the free-electron mass. The result is $6.9\times10^6$ A/cm$^2$ for SrTiO$_3$. An imagined film that differs only in having a 1 eV barrier gives $4.0\times10^{-10}$ A/cm$^2$. The ratio is about $2\times10^{16}$. In the imagined film 77% of the current crosses below the barrier top, so tunnelling matters even at 10 nm, though the total is only 2.3 times the classical estimate. Both figures depend on the masses. With $m_0$ everywhere, the share is 55% and the total is close to the classical value. With $0.3m_0$ in the film, $0.916m_0$ on the silicon side and $m_0$ on the gate side, they are 80% and 3.7 times.

The SrTiO$_3$ figure is a ceiling on injection only for this assumed supply. Silicon's several valleys and a filled channel would supply more. The film must also carry the charge away. For drift alone, without traps or diffusion, $J=\rho\mu F$ and $dF/dx=\rho/\varepsilon$, where $\rho$ is the magnitude of the charge density and $F$ that of the field. Eliminating $\rho$ gives $F\,dF/dx=J/(\varepsilon\mu)$. With $F=0$ at the injecting side, $F=\sqrt{2Jx/(\varepsilon\mu)}$. Integrating over the thickness $L$ and squaring,

$$V=\frac23\sqrt{\frac{2J}{\varepsilon\mu}}\,L^{3/2}
\quad\Rightarrow\quad
J=\frac{9\varepsilon\mu V^2}{8L^3}.$$

A rough mobility of 5 cm$^2$/Vs gives $2.0\times10^6$ A/cm$^2$. This is a scale, not a strict limit. Because 0.2 V is only about eight times $kT/e$, diffusion can raise the current by a few times if the film's contacts are very rich in electrons. A limited supply of electrons at the contacts, or traps, would lower it. For a trap-free film, both the injection and the transport estimates lie more than six powers of ten above a round leakage limit of 1 A/cm$^2$.

The channel suffers too. The oxide field of 0.2 MV/cm corresponds to $1.1\times10^{13}$ electrons per cm$^2$ and a silicon surface field of 1.7 MV/cm. Impose these fields, close the film with a hard wall at the gate, and fill the quantum states with Boltzmann weights at 300 K. With a 1 eV barrier, 98.7% of the electron probability lies in silicon. With the SrTiO$_3$ alignment, 0.03% does. These figures use masses of $0.916m_0$ in silicon and $0.3m_0$ in the film. A sheet this dense is degenerate, so Boltzmann weights are only a guide. Fermi filling with all silicon valleys gives about 98% and 0.1%, and a film mass of $1.5m_0$ gives 97% and 0.004%. The digits move, but the contrast does not. In these fixed fields, equilibrium puts the electrons that should form the channel at the gate side of the film. The fields would change as the charge moved, which this estimate does not follow.

## Why ask for a whole electronvolt?

A nominal 1 eV barrier is not all available. In the imagined film, confinement raises the lowest silicon level by at most 0.250 eV, the hard-wall value for this surface field and a mass of $0.916m_0$. Placing all the electrons in that level, which has two valleys of in-plane mass $0.19m_0$, puts the Fermi level another 0.066 eV higher at 85 °C. The image force lowers the barrier too. At a distance $x$ from a metal surface, the image energy and the oxide field $F$ add $-e^2/(16\pi\varepsilon_\infty x)-eFx$ to the electron energy. The maximum of this sum is $-e\sqrt{eF/(4\pi\varepsilon_\infty)}$. With a rough high-frequency relative permittivity of 5.5, the lowering is 0.072 eV. Silicon screens less strongly than a metal, so this is an upper bound. Taking all three in full leaves

$$1-0.250-0.066-0.072=0.612\ \text{eV}.$$

The calculated current at 85 °C is then 0.08 A/cm$^2$. Silicon's anisotropic valleys would multiply the emission prefactor by about 2, which still leaves it below 1 A/cm$^2$. For this film, bias and leakage limit, then, a 1 eV barrier is a reasonable target. It is not a universal threshold, and leakage through defects is not included.

## The model beside real stacks

Measurements on SrTiO$_3$ grown on silicon also place the electron barrier near zero, to within a few tenths of an electronvolt. The permittivity of 100 is well below the bulk room-temperature value of roughly 300, as is usual for thin films. The mass of $0.3m_0$ is probably light for SrTiO$_3$, which would make the tunnelling estimate too large. The applied field is about 13% of a rough breakdown field of 1.5 MV/cm, so breakdown is not the issue at this bias.

The assumption most easily broken is that of a simple, abrupt interface. Different terminating layers add their own dipoles. Reaching 1 eV would take a net extra step of 1.11 eV, or a net $4.9\times10^{13}$ elementary charges per cm$^2$ across 0.25 nm at relative permittivity 2. That is one charge for about 7% of the atoms on a Si(100) surface. The charge that a terminating layer must supply is larger, because the interface states respond to it. If the layer imposes a step $D$, the remaining mismatch is $\Delta=\Delta_0+D-(e^2N\delta/\varepsilon)\Delta=S(\Delta_0+D)$. Since $\phi_e=\Delta+g_{\rm ox}-g_{\rm s}$, the barrier rises by only $SD$. In this model the layer must therefore supply $1/S\approx3.3$ times the net charge, about $1.6\times10^{14}$ per cm$^2$, or one charge for about 24% of the surface atoms. Each $10^{13}$ imposed charges per cm$^2$ moves the barrier by about 0.07 eV. The near-zero barrier is therefore a property of the interface as well as of the two materials, and deliberate interface design could change it. A silicon dioxide layer between the two would make a different stack, to which these two-material numbers do not apply.

The gap test remains useful as a first rejection: below 3.12 eV, both barriers cannot reach 1 eV. Above it, the band alignment has to be found before the material can be accepted. The numerical output below lists the main inputs and results.

## Values computed for the example and the checks

```
Silicon gap: 1.120 eV
Silicon electron affinity: 4.050 eV
Silicon neutrality level above valence edge: 0.200 eV
SrTiO3 gap: 3.300 eV
SrTiO3 electron affinity: 3.900 eV
SrTiO3 neutrality level above valence edge: 2.600 eV
HfO2 gap: 5.800 eV
HfO2 electron affinity: 2.500 eV
HfO2 neutrality level above valence edge: 3.700 eV
Minimum gap for two 1 eV barriers: 3.120 eV
SrTiO3 sum of barriers: 2.180 eV
SrTiO3 best possible smaller barrier: 1.090 eV
SrTiO3 width of allowed alignment window: 0.180 eV
Interface state density: 1.00e+14 1/(cm2 eV)
Dipole length: 0.250 nm
Dipole relative permittivity: 2.000
Pinning factor S: 0.307
SrTiO3 electron barrier, S=1: 0.150 eV
SrTiO3 electron barrier, S=0: -0.220 eV
SrTiO3 electron barrier, model S: -0.107 eV
SrTiO3 hole barrier, model S: 2.287 eV
HfO2 electron barrier, model S: 1.293 eV
HfO2 hole barrier, model S: 3.387 eV
SrTiO3 lowest electron barrier with input errors: -0.720 eV
SrTiO3 highest electron barrier with input errors: 0.450 eV
Extra dipole step needed for 1 eV: 1.107 eV
Extra dipole charge needed: 4.89e+13 e/cm2
Si(100) surface atom density: 6.78e+14 1/cm2
Film thickness: 10.0 nm
Film relative permittivity: 100
Equivalent SiO2 thickness (permittivity 3.9): 0.390 nm
Oxide voltage drop: 0.200 V
Oxide field: 0.200 MV/cm
Oxide field / rough breakdown field 1.5 MV/cm: 0.133
Sheet electron density: 1.11e+13 1/cm2
Oxide electron mass: 0.300 m0
Richardson constant: 120.2 A/(cm2 K2)
Classical supply, zero barrier, 300 K: 8.90e+06 A/cm2
Classical supply, 1 eV barrier, 300 K: 1.72e-10 A/cm2
SrTiO3 injection ceiling, 300 K: 6.87e+06 A/cm2
1 eV reference injection, 300 K: 3.99e-10 A/cm2
Ratio of these injection currents: 1.72e+16
Reference current share below barrier top: 0.767
Film mobility: 5.0 cm2/Vs
Space-charge-limited current: 1.99e+06 A/cm2
Thermal electrons held in Si, 1 eV barrier: 0.98675
Thermal electrons held in Si, SrTiO3: 3.06e-04
Silicon surface field: 1.709 MV/cm
Confinement energy, hard-wall bound: 0.250 eV
Confinement energy, 1 eV wall: 0.228 eV
Subband filling energy, 358 K: 0.066 eV
Image-force lowering, upper bound: 0.072 eV
1 eV barrier after all lowerings, 358 K: 0.612 eV
Reference current after all lowerings, 358 K: 7.67e-02 A/cm2
Its share below barrier top: 0.688
Silicon valley factor on emission prefactor: 2.049
Gate return Boltzmann factor, 300 K: 4.37e-04
```
